# Eliminating one transistor's temperature from a coupled Newton circuit solve

## Units and the form of the correction

Consider a circuit with $n$ unknown node voltages $v$ and one transistor whose temperature $T$ is also unknown. A small voltage change $\delta v$ can act through self-heating by one route. It changes the dissipated power by the scalar $(\nabla P)^T\delta v$, this changes the single temperature, and the temperature changes the node currents in proportion to one column $b$. The thermal correction to the electrical Jacobian must therefore be

$$
\Delta J=s\,b(\nabla P)^T .
$$

The entries of $b$ have units A/K and those of $\nabla P$ have units W/V. Since $\Delta J$ is in A/V, the scalar $s$ is in K/W. The quantities available to form it are the thermal resistance $R$, in K/W, and $P_T=\partial P/\partial T$ at fixed voltages, in W/K. Hence $s=R\,f(RP_T)$ with $f$ dimensionless. If power does not depend directly on temperature, $\delta T=R\,\delta P$, so $f(0)=1$. Elimination will give $f(x)=1/(1-x)$.

The argument also fixes the rank. Every column of $b(\nabla P)^T$ is a multiple of $b$, so the rank is at most one. It is one when $b$ and $\nabla P$ are both nonzero.

## Equations and elimination

Let $F(v,T)$ contain the currents leaving the nodes, and let

$$
G(v,T)=\frac{T-T_a}{R}-P(v,T)
$$

be the heat leaving the transistor minus the heat made in it. The ambient temperature $T_a$ and $R$ are constant, the device has one temperature, and no other component responds to $T$. Both functions are assumed twice continuously differentiable. Define

$$
J=\frac{\partial F}{\partial v},\quad b=\frac{\partial F}{\partial T},\quad
c=\frac{\partial G}{\partial v}=-\nabla P,\quad
d=\frac{\partial G}{\partial T}=\frac1R-P_T .
$$

The Newton step sets the linearized residuals to zero:

$$
J\delta v+b\,\delta T=-F,\qquad c^T\delta v+d\,\delta T=-G .
$$

If $d\ne0$, the second equation gives

$$
\delta T=-\frac{G+c^T\delta v}{d}.
$$

Substitution into the first gives $J\delta v-b(G+c^T\delta v)/d=-F$. Collecting the terms in $\delta v$,

$$
S\,\delta v=-F+\frac{bG}{d},\qquad S=J-\frac{bc^T}{d}.
$$

Now insert $c=-\nabla P$ and $d=(1-RP_T)/R$. The two minus signs cancel:

$$
S=J+\frac{R\,b(\nabla P)^T}{1-RP_T}.
$$

This is the Schur complement of the thermal entry. In exact arithmetic it gives the same step as the full system, including when $G\ne0$. The term $bG/d$ on the right must then be kept.

On the heat-balance surface $G=0$, $S$ has a further meaning. Differentiating $G(v,T(v))=0$ gives $c+d\nabla T=0$, so $\nabla T=-c/d$. The total derivative of $F(v,T(v))$ is $J+b(\nabla T)^T=S$. Away from that surface, $S$ remains the correct Newton matrix, but it need not be this total derivative at the current $T$.

## The transistor stamp

Take a field-effect transistor with no gate current. Its current $I(V_{GS},V_{DS},T)$ leaves the drain node and enters the source node. With unit node vectors $e_g,e_d,e_s$, let $a=e_d-e_s$ and $g=e_g-e_s$. At fixed $T$, define $g_m=\partial I/\partial V_{GS}$ and $g_{ds}=\partial I/\partial V_{DS}$, and let $I_T=\partial I/\partial T$ at fixed voltages. Since $P=IV_{DS}$, the product rule gives

$$
b=aI_T,\qquad
\nabla P=Ia+V_{DS}(g_mg+g_{ds}a),\qquad P_T=V_{DS}I_T .
$$

The correction occupies the drain and source rows and the gate, drain and source columns. These six positions already belong to the isothermal transistor stamp. The rows are opposite because the current has one path. Each row sums to zero because a common shift of all terminal voltages changes neither $I$ nor $P$.

The same result can be written as self-heated conductances. On the heat balance, $dT=R(I\,dV_{DS}+V_{DS}\,dI)$. Therefore

$$
dI=g_m dV_{GS}+g_{ds}dV_{DS}+RI_T(I\,dV_{DS}+V_{DS}dI).
$$

Move the last term to the left and put $D=1-RV_{DS}I_T=Rd$:

$$
g_m^{\rm hot}=\frac{g_m}{D},\qquad
g_{ds}^{\rm hot}=\frac{g_{ds}+RII_T}{D}.
$$

For $I_T<0$, $D>1$ and the transconductance falls. The output conductance becomes negative when $RI|I_T|>g_{ds}$. If $R\to0$ or $I_T\to0$, both isothermal conductances return.

## Pseudocode and the alternative elimination

If $J$ is regular, the voltages can be eliminated first. Solve $Jp=-F$ and $Jq=b$. The first Newton equation then gives $\delta v=p-q\,\delta T$, and the second gives

$$
\delta T=-\frac{G+c^Tp}{d-c^Tq}.
$$

This form does not divide by $d$. An implementation can use both:

```
input v, T, tolerances, pivot threshold eta
repeat up to an iteration limit:
    evaluate F, G, J, b, c, d
    d_ref = 1/R                 # transient: 1/R + C/h
    if abs(d) > eta*d_ref:
        S = J - outer(b,c)/d    # update stamp positions
        solve S*dv = -F + b*G/d
        dT = -(G + dot(c,dv))/d
    else:
        factor J; solve J*p = -F and J*q = b
        dT = -(G + dot(c,p))/(d - dot(c,q))
        dv = p - q*dT
    if a linear solve fails: solve the full system with pivoting
    v = v + dv;  T = T + dT
    stop when dv and dT are below their tolerances
report failure if the limit is reached
```

The threshold `eta` is a precision choice. When $d$ is a small difference between $d_{\rm ref}$ and $P_T$, relative rounding error in $d$ is amplified by about $d_{\rm ref}/|d|$. If a damping factor shortens the Newton step, it should multiply both $\delta v$ and $\delta T$ to preserve the coupled direction.

For a dense matrix, factorization costs about $2n^3/3$ operations. Adding one unknown raises this by about $2n^2$, so elimination does not change the leading cost. Its practical gain is that the electrical solver keeps its dimension and, for this transistor, its sparsity pattern. The alternative needs one factorization of $J$ and two right-hand sides.

## Solvability and convergence

For $d\ne0$, the full matrix $M$ factors as

$$
M=\begin{pmatrix}J&b\\c^T&d\end{pmatrix}
=\begin{pmatrix}1&b/d\\0&1\end{pmatrix}
\begin{pmatrix}S&0\\c^T&d\end{pmatrix},
$$

so $\det M=d\det S$. For regular $J$, eliminating the voltages instead gives $\det M=\det J\,(d-c^Tq)$.

These expressions separate two thermal conditions. At $d=0$, the heat balance loses its linear restoring term at fixed node voltages. The complete circuit may still be regular because its voltages respond. At fixed electrical balance, $dv/dT=-q$, so

$$
\left.\frac{dP}{dT}\right|_{\rm circuit}=P_T+c^Tq,\qquad
d-c^Tq=\frac1R-\left.\frac{dP}{dT}\right|_{\rm circuit}.
$$

If this difference vanishes, $M$ is singular and neither elimination can produce a unique Newton step. If electrical storage is neglected and the transistor has heat capacity $C$, small temperature deviations obey $C\,d(\delta T)/dt=-(d-c^Tq)\delta T$. They decay when the difference is positive.

A regular $M$ does not guarantee that either elimination works. With one voltage and $J=d=0$, $b=c=1$, both fail, while $\det M=-1$. This is why the pseudocode retains the full solve.

Near a regular solution, let $e$ be the combined error and $r=(F,G)$. Taylor expansion gives $r=Me+O(|e|^2)$. The new error $e-M^{-1}r$ is therefore $O(|e|^2)$, which is quadratic convergence.

Suppose instead that $S$ is replaced by $J$, while the right-hand side and the recovery of $\delta T$ are retained. To first order, $F=Je_v+be_T$ and $G=c^Te_v+de_T$. Hence $F-bG/d=Se_v$, and the new voltage error is

$$
e_v^{\rm new}=(1-J^{-1}S)e_v=\frac{q\,c^Te_v}{d}.
$$

After one such step the error lies along $q$. Each later step multiplies it by

$$
\kappa=\frac{c^Tq}{d}=1-\frac{\det S}{\det J}.
$$

Convergence is locally linear for $0<|\kappa|<1$ and fails for a general small error when $|\kappa|>1$. The rank-one term removes this linear error.

## Worked example: a GaN HEMT

The transistor has a gate 1 mm wide and 0.50 μm long. Its current law is

$$
I=\frac{\beta}{2}\frac{u_s^2-u_d^2}{1+\mu u_s/(2v_{\rm sat}L)}(1+\lambda V_{DS}),
\qquad \beta=\frac{\mu C_gW}{L},
$$

where $u_s=u(V_{GS}-V_{\rm th})$, $u_d=u(V_{GS}-V_{\rm th}-V_{DS})$, $u(x)=2V_t\ln(1+e^{x/2V_t})$ and $V_t=k_BT/q_e$. The function $u$ smooths the threshold. The velocity-saturation denominator depends on $u_s$ alone, so the law is meant for a saturated transistor, as here. At small $V_{DS}$ it underestimates the current, by a factor of about 2.3 at this example's gate overdrive and 400 K. At 300 K, $\mu=1500$ cm²/(V s) and $v_{\rm sat}=1.1\times10^7$ cm/s; they vary as $T^{-1.8}$ and $T^{-0.5}$. The other values are $C_g=0.398$ μF/cm², $V_{\rm th}=-3$ V and $\lambda=0.005$ V⁻¹.

The unknowns are the gate, intrinsic drain, intrinsic source and outer drain voltages, in that order. Their current equations are

$$
\begin{aligned}
F_g&=(v_g-V_{GG})/R_G+(v_g-v_o)/R_F,\\
F_d&=(v_d-v_o)/R_D+I,\qquad F_s=v_s/R_S-I,\\
F_o&=(v_o-V_{DD})/R_L+(v_o-v_d)/R_D+(v_o-v_g)/R_F.
\end{aligned}
$$

Here $V_{DD}=24$ V, $V_{GG}=-2.6$ V, $R_L=8$ Ω, $R_D=2$ Ω, $R_S=0.5$ Ω, $R_G=100$ Ω and $R_F=2000$ Ω. The thermal data are $R=15$ K/W and $T_a=300$ K. Device slopes come from $f'(x)\simeq\operatorname{Im}f(x+i\epsilon)/\epsilon$, which follows from the Taylor series of an analytic function and avoids subtracting nearly equal values.

The solution has $V_{DS}=20.50$ V and $I=324.7$ mA, so $P=6.656$ W. The rise is $15\times6.656=99.8$ K, giving $T=399.8$ K, or 126.7 °C. With the same circuit but $T$ held at 300 K, the current is 403.2 mA. Self-heating lowers it by 19% relative to that value.

At the solution $I_T=-0.8667$ mA/K. Thus

$$
D=1+15(20.50)(0.8667\times10^{-3})=1.2665,
\qquad d=D/15=0.0844\ {\rm W/K}.
$$

The transconductance changes from 338.9 to $338.9/1.2665=267.6$ mS. For the output conductance,

$$
g_{ds}^{\rm hot}=\frac{1.473-15(0.3247)(0.8667)}{1.2665}\ {\rm mS}
=-2.17\ {\rm mS}.
$$

The drain row of $S-J$ is therefore $(-71.30,-3.64,74.95,0)$ mS, and the source row is its negative. Differentiating the circuit numerically with $T$ solved from $G=0$ at each displaced voltage, then subtracting the numerical derivative at fixed $T$, reproduced $S-J$ to within $10^{-5}$ of its norm. That agreement tests the thermal formula. The vanishing second singular value is a weaker check here, since any change confined to a single drain-source current has rank one.

The negative output conductance does not by itself make this circuit thermally unstable. With $\kappa=0.0768$,

$$
d-c^Tq=d(1-\kappa)=0.0844(0.9232)=0.0779\ {\rm W/K}>0.
$$

Both iterations start from $v=(-1.5,20,0.2,21)$ V and $T=300$ K. The largest voltage errors with $S$ are 0.66, 0.13, $1.5\times10^{-4}$ and $3.6\times10^{-9}$ V. With $J$ in its place they begin 0.66, 0.016, $1.4\times10^{-3}$ and $1.1\times10^{-4}$ V. The first step gives better voltages without the correction, though its temperature error is larger, 3.6 K against 2.1 K. The local analysis neither predicts nor excludes this. Later, each step without it multiplies the error by the predicted 0.0768. The same stopping test takes 5 steps with $S$ and 11 with $J$.

The zero-pivot case was tested separately just below threshold, where this model has $I_T>0$. Choosing $R=1.24\times10^5$ K/W makes $d$ zero to rounding. Eliminating the voltages first then agrees with the full solve. This resistance is far from the example's 15 K/W and serves to test the algebra.

## Time steps and several transistors

For a backward-Euler step of length $h$, the heat balance becomes

$$
G=C\frac{T-T_{\rm old}}h+\frac{T-T_a}{R}-P,
\qquad d_h=d+\frac Ch .
$$

At the same voltages and temperature, the correction is multiplied by $d/(d+C/h)$. With $C=2$ μJ/K, $RC=30$ μs. For $h=RC$, $C/h=1/R=0.0667$ W/K, so the factor is $0.0844/(0.0844+0.0667)=0.559$. At $h=0.01RC$ it is 0.0125, and at $h=100RC$ it is 0.992. In this one-capacitance model, a short step leaves little time for a voltage change to heat the device. A real channel is heated in a strip less than about a micrometre wide and responds much faster at first. For a 0.3 μs step, a rough estimate of heat spreading into GaN or SiC from a strip 0.2 to 1 μm wide gives a factor of about 0.2 to 0.8 instead of 0.0125, the larger values for narrow strips and the poorer conductor. Short transients therefore need several thermal nodes. Electrical charge terms belong in $F$ and its derivatives $J$ and $b$.

For $m$ thermal nodes, replace $b$ by a matrix $B$, $c^T$ by $C_v=\partial G/\partial v$, and $d$ by $K=\partial G/\partial T$. The same substitution gives $S=J-BK^{-1}C_v$ if $K$ is invertible. Its correction has rank at most $m$. Thermal coupling can make $K^{-1}$ dense and link electrically distant transistors.

## Relation to a real device

The parameters are rough typical values for a GaN HEMT on a thermally conducting substrate, not a fit to a product. Real devices break the assumption of constant $R$. If conductivity falls as $T^{-1.3}$ along the whole heat path, with its sink at 300 K, the calculated temperature rises by another 21 K, about one fifth of the original rise. The elimination survives: replace $(T-T_a)/R$ by the nonlinear heat flow and $1/R$ in $d$ by its slope.

Letting $R_S$ and $R_D$ grow as $T^{1.8}$, evaluated at the original 400 K, lowers the current by 22 mA, or 7%. A threshold drift of +0.5 mV/K, also evaluated at 400 K, lowers it by 11 mA, or 3%; a drift of the opposite sign raises it by the same amount. At the original current, the heat made in the access resistances is 0.26 W with their 300 K values and 0.44 W with the grown values. If it all entered the same thermal node at fixed current, it would add about 4 K or 7 K, respectively. Including these access effects in the Newton equations would put entries of $b$ or $\nabla P$ at the outer drain node. The correction would spread to that node but remain rank one.

The field scale $|V_{\rm th}|$ divided by the 20 nm barrier is 1.5 MV/cm, 0.45 of a rough GaN breakdown field of 3.3 MV/cm. It is not a calculation of the peak field at the drain edge, so it does not establish a breakdown margin. At this field scale, ideal tunnelling through a 1 eV gate barrier, with an effective mass of 0.2 electron masses in the barrier and the free-electron mass in the gate metal, gives about 0.1 μA at zero temperature and about 2 μA at 400 K, both negligible against the 11 mA flowing in $R_G$. The estimate is good only to within a factor of several, and it depends exponentially on the field: at 400 K the same model gives about 40 μA at 1.85 MV/cm and about 20 mA if 3 MV/cm acted over the whole gate. It therefore does not bound the leakage at the drain edge. The finite density of states would reduce the gate capacitance by about 3% for a degenerate channel, and by about 4% at the source end at 400 K. The shift of the subband energy and charge centroid with density adds a similar amount, bringing the total to about 7 to 8% in a self-consistent one-dimensional estimate. Trapping, trap-assisted leakage and hot spots within the channel are not sized here. The numerical output gives the remaining matrix entries and inputs.

## Table of computed values

```
INPUTS (rough typical GaN HEMT, round circuit values)
VDD, VGG = 24.0, -2.6 V
R_L, R_D, R_S = 8.0, 2.0, 0.5 ohm
R_G, R_F = 100, 2000 ohm
R_th = 15.0 K/W; ambient = 300 K
gate width, length = 1.0 mm, 0.50 um
barrier = 20 nm; C_gate = 0.398 uF/cm2
mobility = 1500 cm2/Vs; vsat = 1.10e+07 cm/s at 300 K
threshold = -3.0 V; lambda = 0.005 1/V
OPERATING POINT
v gate, drain, source, outer drain (V): -1.46137 20.66192 0.16235 21.31132
V_GS, V_DS = -1.62372, 20.49957 V
I = 324.699 mA; P = 6.6562 W
T = 399.843 K = 126.69 C; rise = 99.843 K
current with T held at 300 K = 403.166 mA
MATRICES (mS), rows and columns in node order
J     10.5000      0.0000      0.0000     -0.5000
J    338.8648    501.4726   -340.3374   -500.0000
J   -338.8648     -1.4726   2340.3374      0.0000
J     -0.5000   -500.0000      0.0000    625.5000
S-J     -0.0000     -0.0000      0.0000     -0.0000
S-J    -71.3032     -3.6427     74.9459     -0.0000
S-J     71.3032      3.6427    -74.9459      0.0000
S-J     -0.0000     -0.0000      0.0000     -0.0000
I_T = -0.86666 mA/K; thermal pivot d = 0.084433 W/K
grad P (A): 6.94658 0.35489 -7.30147 0.00000
D = 1 - R_th*V_DS*I_T = 1.266493
g_m fixed T, heated = 338.8648, 267.5616 mS
g_ds fixed T, heated = 1.4726, -2.1702 mS
singular values of differenced correction = 146.38519, 8.1e-15 mS
CONVERGENCE
largest relative gap between Newton steps = 6.8e-16
errors with S (V): 6.6e-01 1.3e-01 1.5e-04 3.6e-09 2.8e-17 0.0e+00
errors with J (V): 6.6e-01 1.6e-02 1.4e-03 1.1e-04 8.2e-06 6.3e-07 4.8e-08 3.7e-09 2.9e-10
steps to stopping test, S and J = 5, 11
kappa predicted = 0.076782; measured magnitude = 0.076782
one-step error ratio for tenfold smaller start = 99.71
zero-pivot test: R_th = 1.2424e+05 K/W, d = 3.4e-21 W/K
C_th = 2.0 uJ/K; R_th*C_th = 30.0 us
correction / static at h/tau 0.01, 1, 100: 0.01251 0.55879 0.99217
NEGLECTED EFFECTS, rough sizes
k proportional to T^-1.3 in whole heat path: T shift = 20.77 K
access R proportional to T^1.8: I shift = -21.83 mA
access heat = 0.264 W; added rise at fixed I = 3.95 K
threshold +0.5 mV/K, total 49.9 mV: I shift = -11.02 mA
depleted-channel field = 1.50 MV/cm; / 3.3 MV/cm = 0.45
ideal gate tunnelling, 1 eV barrier = 0.124 uA
C_gate / quantum capacitance = 0.0298
```
